**Substrate-current peak of a long-channel n-MOSFET at fixed drain bias**

The substrate current is I_sub = M I_D, where the channel current I_D rises with gate voltage and the ionisation factor M falls with the peak lateral field. In the simple model the maximum obeys 2/u = exp(−z)/(U E₁(z)), where u is the saturation voltage, U = V_D − u, z = Bl/U, l is the decay length of the drain field and B is the ionisation constant. The program asserts that the marched field equation reproduces the hyperbolic profile and the ionisation integral, and that direct maximisation agrees with the peak condition and lies inside the closed-form bracket. It also asserts the long-channel square law, the thin-box limit of l, the logarithmic slopes of I_D and M, and a single maximum for each device variant scanned. For rough typical silicon parameters at V_D = 5 V, the output puts the peak at V_G = 2.14 V in the simple model and 2.22 V with velocity saturation and the onset field included. Energy lag, treated as a larger B, or a longer l of 196 nm, each taken alone, moves the peak to about 1.87 V and lowers its height by a factor of 20 or more. The 196 nm is the decay length of only the slowest mode of a two-dimensional slab, so this case shows the sensitivity to l, not the two-dimensional effect itself. With all modes included at an abrupt drain edge, which the program does not model, the current of carriers near the surface rises instead and its peak moves to roughly 3.0–3.6 V. For the changes of B and l made here, the peak position shifts much less, in proportion, than the magnitude of the current.

## Numerical check

```python
# RESULT UNDER TEST
# At fixed drain bias VD the substrate current of a long-channel n-MOSFET,
#   I_sub = I_D * M,
# has one maximum against gate voltage. I_D grows as u^2, while the
# ionisation factor M = A*l*E1(B*l/U) falls, with
#   u = saturation voltage = (VG - VT)/body,   U = VD - u,
#   l = decay length of the drain field,       peak field about U/l,
#   A, B = constants of the ionisation rate A*exp(-B/field).
# The maximum obeys 2/u = exp(-z)/(U*E1(z)), z = B*l/U.
# Internal units: cm, V, A, F, s. Device values are rough typical ones.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1

NM = 1e-7
UM = 1e-4
EPS0 = const.epsilon_0 / 100.0
EPS_SI, EPS_OX = 11.7, 3.9
Q = const.e
VD = 5.0

BASE = dict(width=10 * UM, length=10 * UM, tox=20 * NM, xj=250 * NM,
            vt=0.7, body=1.2, mobility=500.0, vsat=1.0e7,
            A=2.0e6, B=1.7e6, theta=0.0, shorten=False)
BASE["decay"] = np.sqrt(EPS_SI / EPS_OX * BASE["xj"] * BASE["tox"])


def changed(**values):
    device = dict(BASE)
    device.update(values)
    return device


def saturation(vov, d):
    """Match gradual-channel current to velocity-saturated current."""
    mobility = d["mobility"] / (1 + d["theta"] * vov)
    onset = 2 * d["vsat"] / mobility
    cox = EPS_OX * EPS0 / d["tox"]

    def saturated(v):
        return d["width"] * cox * d["vsat"] * (vov - d["body"] * v)

    def gradual(v):
        charge = quad(lambda s: cox * (vov - d["body"] * s), 0, v)[0]
        return (d["width"] * mobility * charge
                / (d["length"] * (1 + v / (onset * d["length"]))))

    vdsat = brentq(lambda v: gradual(v) - saturated(v),
                   0, vov / d["body"], xtol=1e-13)
    return gradual(vdsat), vdsat, onset


def ionisation(vd, vdsat, onset, d):
    """Integrate the ionisation rate over the high-field region."""
    l = d["decay"]
    end = np.arcsinh((vd - vdsat) / (l * onset))
    value = quad(lambda t: np.exp(-d["B"] / (onset * np.cosh(t))),
                 0, end, epsabs=0, epsrel=1e-9, limit=200)[0]
    return d["A"] * l * value, l * end


def operating_point(vg, d, vd=VD):
    current, vdsat, onset = saturation(vg - d["vt"], d)
    factor, region = ionisation(vd, vdsat, onset, d)
    if d["shorten"]:
        current = current / (1 - region / d["length"])
    field = np.hypot((vd - vdsat) / d["decay"], onset)
    return dict(current=current, vdsat=vdsat, onset=onset, field=field,
                factor=factor, region=region, isub=current * factor)


def find_peak(d, vd=VD):
    fit = minimize_scalar(
        lambda vg: -np.log(operating_point(vg, d, vd)["isub"]),
        bounds=(d["vt"] + 0.05, d["vt"] + 0.9 * d["body"] * vd),
        method="bounded", options={"xatol": 1e-8})
    return fit.x, operating_point(fit.x, d, vd)


def check_single_peak(d, vd=VD):
    gates = np.linspace(d["vt"] + 0.02, d["vt"] + d["body"] * vd, 60)
    points = [operating_point(g, d, vd) for g in gates]
    assert np.all(np.diff([p["current"] for p in points]) > 0)
    assert np.all(np.diff([p["field"] for p in points]) < 0)
    signs = np.sign(np.diff([p["isub"] for p in points]))
    assert signs[0] > 0 and signs[-1] < 0
    assert np.count_nonzero(np.diff(signs)) == 1


def peak_condition(vd, b):
    def balance(u):
        rest = vd - u
        z = b / rest
        return 2 * rest * exp1(z) * np.exp(z) - u
    return brentq(balance, 1e-6 * vd, 0.95 * vd)


def peak_bracket(vd, b):
    low = vd - (vd - b + np.sqrt((vd - b)**2 + 12 * b * vd)) / 6
    high = vd - (-b + np.sqrt(b * b + 8 * b * vd)) / 4
    return low, high


def march(vd, vdsat, onset, d, lag):
    """March potential, field, pairs, lagged field and lagged pairs."""
    l = d["decay"]

    def rates(t, y):
        v, e, pairs, lagged, lagged_pairs = y
        return [e * l, (v - vdsat) / l,
                d["A"] * l * np.exp(-d["B"] / e),
                (e - lagged) * l / lag,
                d["A"] * l * np.exp(-d["B"] / lagged)]

    def at_drain(t, y):
        return y[0] - vd
    at_drain.terminal = True
    run = solve_ivp(rates, (0, 30), [vdsat, onset, 0, onset, 0],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    events=at_drain)
    return run.y_events[0][0]


def slab_length(xj, tox, cells):
    """Longest decay length of a 2D slab: oxide on top, no flux below."""
    h = xj / cells
    volume = np.full(cells + 1, h)
    volume[[0, -1]] = h / 2
    diagonal = np.full(cells + 1, 2 / h)
    diagonal[0] = 1 / h + EPS_OX / (EPS_SI * tox)
    diagonal[-1] = 1 / h
    off = -1 / h / np.sqrt(volume[:-1] * volume[1:])
    lowest = eigh_tridiagonal(diagonal / volume, off, select="i",
                              select_range=(0, 0), eigvals_only=True)[0]
    return 1 / np.sqrt(lowest)


l = BASE["decay"]
b = BASE["B"] * l
cox = EPS_OX * EPS0 / BASE["tox"]
gain = BASE["width"] / BASE["length"] * BASE["mobility"] * cox
LAG = 65 * NM

# Square law as the limit of a very long channel.
very_long = changed(length=10.0)
i_long, v_long, _ = saturation(1.5, very_long)
square = (BASE["width"] / 10.0 * BASE["mobility"] * cox
          * 1.5**2 / (2 * BASE["body"]))
assert abs(v_long / (1.5 / BASE["body"]) - 1) < 1e-4
assert abs(i_long / square - 1) < 1e-4

# Decay length: the box result must emerge for a thin box.
thin = 2 * NM
box_thin = np.sqrt(EPS_SI / EPS_OX * thin * BASE["tox"])
assert abs(slab_length(thin, BASE["tox"], 100) / box_thin - 1) < 0.01
slab = slab_length(BASE["xj"], BASE["tox"], 400)
slab_shift = abs(slab - slab_length(BASE["xj"], BASE["tox"], 200))
assert slab_shift / slab < 1e-3

# Field profile and ionisation integral from the marched equation.
onset0 = 2 * BASE["vsat"] / BASE["mobility"]
for trial in (0.8, 1.3, 2.5):
    end = march(VD, trial, onset0, BASE, LAG)
    assert abs(end[1] / np.hypot((VD - trial) / l, onset0) - 1) < 1e-6
    direct = ionisation(VD, trial, onset0, BASE)[0]
    assert abs(end[2] / direct - 1) < 1e-5
    low_onset = march(VD, trial, 100.0, BASE, LAG)[2]
    formula = BASE["A"] * l * exp1(b / (VD - trial))
    assert abs(low_onset / formula - 1) < 1e-4

# Energy lag: equivalent to a larger B for a purely exponential field.
# The decaying part of the cosh profile leaves about one percent in the
# field, which the exponential in the ionisation rate magnifies.
lag_device = changed(B=BASE["B"] * (1 + LAG / l))
end = march(VD, 1.3, onset0, BASE, LAG)
assert abs(end[1] / end[3] / (1 + LAG / l) - 1) < 0.03
assert abs(end[4] / ionisation(VD, 1.3, onset0, lag_device)[0] - 1) < 0.2

# Peak condition and closed bracket against direct maximisation.
for vd_try, b_field in ((3, 1.7e6), (5, 1.7e6), (8, 1.7e6), (5, 5e5)):
    device = changed(B=b_field)
    best = minimize_scalar(
        lambda u: -np.log(u * u * ionisation(vd_try, u, 100.0, device)[0]),
        bounds=(0.01 * vd_try, 0.9 * vd_try), method="bounded",
        options={"xatol": 1e-8}).x
    assert abs(best - peak_condition(vd_try, b_field * l)) < 1e-4
    low, high = peak_bracket(vd_try, b_field * l)
    assert low < best < high

u_peak = peak_condition(VD, b)
u_low, u_high = peak_bracket(VD, b)
vg_ideal = BASE["vt"] + BASE["body"] * u_peak
rest = VD - u_peak
m_ideal = BASE["A"] * l * exp1(b / rest)
i_ideal = gain * BASE["body"] * u_peak**2 / 2

# Logarithmic slopes against V_G on a 1 mm channel; the finite onset
# field leaves a few percent in the slope of the ionisation factor.
mm_device = changed(length=0.1)
step = 1e-3
for u in (0.6, u_peak, 2.0):
    vg = BASE["vt"] + BASE["body"] * u
    up = operating_point(vg + step, mm_device)
    down = operating_point(vg - step, mm_device)
    slope_i = np.log(up["current"] / down["current"]) / (2 * step)
    slope_m = np.log(up["factor"] / down["factor"]) / (2 * step)
    z = b / (VD - u)
    expected_m = -np.exp(-z) / exp1(z) / (VD - u) / BASE["body"]
    assert abs(slope_i * BASE["body"] * u / 2 - 1) < 0.01
    assert abs(slope_m / expected_m - 1) < 0.08

# Fuller model and its variations: one maximum in every case.
hot = 400.0
phonon = 0.063
kt_room = const.k * 300 / Q
kt_hot = const.k * hot / Q
b_ratio = np.tanh(phonon / (2 * kt_room)) / np.tanh(phonon / (2 * kt_hot))
variants = {
    "fuller model": BASE,
    "with mobility loss 0.1 /V": changed(theta=0.1),
    "with channel shortening": changed(shorten=True),
    "with energy lag 65 nm": lag_device,
    "with 2D slab length": changed(decay=slab),
    "at 400 K": changed(B=BASE["B"] * b_ratio,
                        mobility=BASE["mobility"] * (300 / hot)**1.5),
}
peaks = {}
for name, device in variants.items():
    check_single_peak(device)
    peaks[name] = find_peak(device)
vg_full, full = peaks["fuller model"]
assert abs(vg_full - vg_ideal) < 0.2

drain_set = (4.0, 5.0, 6.0)
drain_peaks = [find_peak(BASE, v)[0] for v in drain_set]
assert np.all(np.diff(drain_peaks) > 0)

# Sizes of neglected effects at the peak of the fuller model.
oxide_field = vg_full / BASE["tox"]
barrier = 3.1 * Q
fn_field = (4 * np.sqrt(2 * 0.42 * const.m_e) * barrier**1.5
            / (3 * Q * const.hbar)) / 100
vertical = max(VD - vg_full - 1.1, 0) / (3 * BASE["tox"])
band_exponent = 21e6 / np.hypot(full["field"], vertical)
sheet = cox * (vg_full - BASE["vt"]) / Q
states = (2 * 0.19 * const.m_e / (np.pi * const.hbar**2)
          * const.k * 300) / 1e4
heating = full["current"] * VD / (
    2 * 1.5 * np.sqrt(BASE["width"] * BASE["length"]))
repeat = np.expm1(full["factor"]) / full["factor"] - 1
u_gap = VD - 1.12
gap_ratio = (u_gap**2 * exp1(b / 1.12)) / (u_peak**2 * exp1(b / rest))
assert full["factor"] < 0.1 and gap_ratio < 1e-3

print("INPUTS (rough typical values)")
print(f"drain bias {VD:.1f} V, threshold {BASE['vt']:.1f} V")
print(f"body factor {BASE['body']:.1f}")
print(f"channel length {BASE['length']/UM:.0f} um, "
      f"width {BASE['width']/UM:.0f} um")
print(f"oxide {BASE['tox']/NM:.0f} nm, box depth {BASE['xj']/NM:.0f} nm")
print(f"relative permittivity Si {EPS_SI}, SiO2 {EPS_OX}")
print(f"mobility {BASE['mobility']:.0f} cm2/Vs, "
      f"saturation velocity {BASE['vsat']:.1e} cm/s")
print(f"ionisation A {BASE['A']:.1e} /cm, B {BASE['B']/1e6:.2f} MV/cm")
print("IDEAL LONG-CHANNEL MODEL")
print(f"oxide capacitance {cox*1e6:.4f} uF/cm2")
print(f"decay length l {l/NM:.1f} nm, b = B*l {b:.2f} V")
print(f"bracket of V_Dsat at peak {u_low:.3f} to {u_high:.3f} V")
print(f"bracket of V_G at peak {BASE['vt']+BASE['body']*u_low:.3f} to "
      f"{BASE['vt']+BASE['body']*u_high:.3f} V")
print(f"exact V_Dsat at peak {u_peak:.3f} V, V_G {vg_ideal:.3f} V")
print(f"remaining voltage U {rest:.3f} V, z {b/rest:.3f}")
print(f"peak field U/l {rest/l/1e6:.4f} MV/cm")
print(f"I_D {i_ideal*1e6:.2f} uA, M {m_ideal:.5f}, "
      f"I_sub {i_ideal*m_ideal*1e6:.3f} uA")
print(f"log slope of I_D at peak {2/(BASE['body']*u_peak):.3f} /V")
print("FULLER MODEL: V_G(V) I_D(uA) E_m(MV/cm) M I_sub(uA)")
for vg in (1.2, 1.6, vg_full, 3.0, 4.0):
    p = operating_point(vg, BASE)
    print(f"{vg:.3f} {p['current']*1e6:.2f} {p['field']/1e6:.4f} "
          f"{p['factor']:.3e} {p['isub']*1e6:.4f}")
print("PEAK POSITION AGAINST DRAIN BIAS")
for v, g in zip(drain_set, drain_peaks):
    print(f"V_D {v:.1f} V: V_G {g:.3f} V, ratio {g/v:.3f}")
print("PEAK UNDER ONE CHANGE AT A TIME")
for name, (g, p) in peaks.items():
    print(f"{name}: V_G {g:.3f} V, I_sub {p['isub']*1e6:.4f} uA")
print("SIZES OF LIMITS AND NEGLECTED EFFECTS")
print(f"onset field {onset0/1e6:.3f} MV/cm, B/onset {BASE['B']/onset0:.1f}")
print(f"onset field times length {onset0*BASE['length']:.1f} V")
print(f"high-field region {full['region']/NM:.0f} nm, "
      f"share of channel {100*full['region']/BASE['length']:.2f} %")
print(f"2D slab length {slab/NM:.1f} nm, mesh shift {slab_shift/NM:.4f} nm")
print(f"B ratio 400 K to 300 K {b_ratio:.3f}")
print(f"repeated ionisation adds {100*repeat:.2f} % to I_sub")
print(f"drop in 1 kohm substrate {full['isub']*1e6:.2f} mV")
print(f"self-heating {heating:.3f} K")
print(f"gate field V_G/t_ox {oxide_field/1e6:.2f} MV/cm")
print(f"oxide tunnelling exponent {fn_field/oxide_field:.0f}")
print(f"band-to-band tunnelling exponent {band_exponent:.0f}")
print(f"sheet density {sheet:.2e} /cm2, over thermal states "
      f"{sheet/states:.2f}")
print(f"I_sub/peak where U = 1.12 V {gap_ratio:.1e}")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough typical values)
drain bias 5.0 V, threshold 0.7 V
body factor 1.2
channel length 10 um, width 10 um
oxide 20 nm, box depth 250 nm
relative permittivity Si 11.7, SiO2 3.9
mobility 500 cm2/Vs, saturation velocity 1.0e+07 cm/s
ionisation A 2.0e+06 /cm, B 1.70 MV/cm
IDEAL LONG-CHANNEL MODEL
oxide capacitance 0.1727 uF/cm2
decay length l 122.5 nm, b = B*l 20.82 V
bracket of V_Dsat at peak 1.183 to 1.309 V
bracket of V_G at peak 2.119 to 2.271 V
exact V_Dsat at peak 1.197 V, V_G 2.137 V
remaining voltage U 3.803 V, z 5.475
peak field U/l 0.3105 MV/cm
I_D 74.27 uA, M 0.01615, I_sub 1.200 uA
log slope of I_D at peak 1.392 /V
FULLER MODEL: V_G(V) I_D(uA) E_m(MV/cm) M I_sub(uA)
1.200 8.90 0.3767 5.044e-02 0.4489
1.600 28.60 0.3504 3.382e-02 0.9673
2.223 80.85 0.3104 1.632e-02 1.3192
3.000 181.58 0.2620 5.125e-03 0.9305
4.000 366.52 0.2022 6.002e-04 0.2200
PEAK POSITION AGAINST DRAIN BIAS
V_D 4.0 V: V_G 1.769 V, ratio 0.442
V_D 5.0 V: V_G 2.223 V, ratio 0.445
V_D 6.0 V: V_G 2.730 V, ratio 0.455
PEAK UNDER ONE CHANGE AT A TIME
fuller model: V_G 2.223 V, I_sub 1.3192 uA
with mobility loss 0.1 /V: V_G 2.167 V, I_sub 1.1668 uA
with channel shortening: V_G 2.221 V, I_sub 1.3650 uA
with energy lag 65 nm: V_G 1.873 V, I_sub 0.0550 uA
with 2D slab length: V_G 1.868 V, I_sub 0.0658 uA
at 400 K: V_G 2.109 V, I_sub 0.3414 uA
SIZES OF LIMITS AND NEGLECTED EFFECTS
onset field 0.040 MV/cm, B/onset 42.5
onset field times length 40.0 V
high-field region 335 nm, share of channel 3.35 %
2D slab length 196.2 nm, mesh shift 0.0001 nm
B ratio 400 K to 300 K 1.161
repeated ionisation adds 0.82 % to I_sub
drop in 1 kohm substrate 1.32 mV
self-heating 0.135 K
gate field V_G/t_ox 1.11 MV/cm
oxide tunnelling exponent 217
band-to-band tunnelling exponent 50
sheet density 1.64e+12 /cm2, over thermal states 0.40
I_sub/peak where U = 1.12 V 6.9e-06
finished without a failed check
```
